# Depletion curvature and the lowest electron subband at a (100) silicon surface

## Problem

A positive gate bends the bands of p-type silicon and confines electrons against the oxide. Near a (100) surface the well is often replaced by a straight ramp, although the acceptor charge makes the field weaken with depth. Take a field $F=0.5$ MV/cm just inside the silicon, an acceptor density $N=10^{18}$ cm$^{-3}$, relative permittivity 11.7 and temperature 300 K. The silicon effective masses are $0.916\,m_0$ (longitudinal) and $0.19\,m_0$ (transverse).

1. Find the potential energy of an electron in the depletion layer.
2. Find the lowest level of the straight well with the same surface field.
3. Find, to first order, how far the curvature of the potential moves this level.
4. Decide whether first order suffices, and whether the electrons' own charge may be ignored at this field.
5. Compare the shift with the effects that the model leaves out.

**Conventions.** The oxide fills $z<0$ and the silicon $z>0$. The elementary charge $e$ is positive, $F$ is the field component along $+z$, and $\varepsilon$ is the full permittivity of silicon. Energies are measured from the conduction-band edge at the surface. The oxide is a hard wall, the band is parabolic, and the acceptors are a uniform, fully ionized background.

## Hints

**Hint 1.** Gauss's law gives the field at depth $z$. The depletion layer ends where that field reaches zero.

**Hint 2.** The mass that matters is the one along $z$. A heavier particle has a lower confinement energy.

**Hint 3.** The shift needs $\langle z^2\rangle$ in the ground state of the straight well. No integral of Airy functions is required: multiply the dimensionless Schrödinger equation by $2xu'$, then by $2x^2u'$, and integrate by parts.

**Hint 4.** For question 4, find the band bending that goes with the given field, and compare it with the bending at strong inversion.

## Solution

### 1. The potential energy

The acceptor charge density is $-eN$, so Gauss's law reads $dF(z)/dz=-eN/\varepsilon$. With $F(0)=F$,

$$F(z)=F-\frac{eN}{\varepsilon}z ,\qquad W=\frac{\varepsilon F}{eN},$$

where $W$ is the depth at which the field vanishes. The force on an electron is $-eF(z)$, so $dV/dz=eF(z)$. Integrating from $V(0)=0$ gives

$$V(z)=eFz-\frac{e^2N}{2\varepsilon}z^2\qquad (0<z<W),$$

and $V$ stays at $eFW/2$ for $z>W$. For the given values $W=32.33$ nm and $eN/(2\varepsilon)=0.7733$ mV/nm$^2$.

### 2. The straight well

Two of silicon's six conduction valleys have their longitudinal axis along $z$. They have the larger mass in that direction and hold the lowest subband, so $m=0.916\,m_0$.

With the linear term alone, the Schrödinger equation is

$$-\frac{\hbar^2}{2m}\psi''+eFz\,\psi=E\psi,\qquad \psi(0)=0 .$$

Put $z=Lx$ and $\psi(z)\propto u(x)$. The kinetic term acquires the factor $\hbar^2/(2mL^2)$ and the potential term the factor $eFL$. Making the two equal fixes

$$L=\left(\frac{\hbar^2}{2meF}\right)^{1/3}.$$

Division by $eFL$ then leaves

$$u''=(x-a)u,\qquad a=\frac{E}{eFL}.$$

The solution that decays at large $x$ is $\mathrm{Ai}(x-a)$. The wall requires $\mathrm{Ai}(-a)=0$, whose smallest positive root is $a=2.338$. Hence

$$E_0=a\,eFL=a\left(\frac{\hbar^2e^2F^2}{2m}\right)^{1/3}.$$

In working units $eF=0.05$ eV/nm and $\hbar^2/(2m_0)=0.0381$ eV nm$^2$, so

$$L=\left(\frac{0.0381}{0.916\times0.05}\right)^{1/3}\text{nm}=0.9405\ \text{nm},$$

$$E_0=2.338\times0.05\times0.9405\ \text{eV}=0.110\ \text{eV}.$$

The transverse mass would give 186 meV, which confirms the choice of valleys.

### 3. The first-order shift

**Moments.** Let $u$ be real and normalized, $\int_0^\infty u^2dx=1$. Multiply $u''=(x-a)u$ by $2xu'$:

$$x\,(u'^2)'=x(x-a)\,(u^2)' .$$

Integrate both sides by parts. The boundary terms vanish at $x=0$ because of the factor $x$, and at infinity because $u$ decays. The result is

$$-\int u'^2dx=-\int(2x-a)u^2dx
\quad\Rightarrow\quad \int u'^2dx=2\langle x\rangle-a .$$

The same integral follows directly from the equation of motion, since $u(0)=0$:

$$\int u'^2dx=-\int uu''dx=a-\langle x\rangle .$$

Equating the two gives $\langle x\rangle=2a/3$.

Now multiply by $2x^2u'$ instead. The same integration gives

$$2\int xu'^2dx=3\langle x^2\rangle-2a\langle x\rangle .$$

A second expression for the integral on the left comes from moving one derivative:

$$\int xu'^2dx=-\int u(u'+xu'')dx=a\langle x\rangle-\langle x^2\rangle .$$

Here $\int uu'dx=\tfrac12[u^2]_0^\infty=0$. Inserting this into the previous line,

$$2a\langle x\rangle-2\langle x^2\rangle=3\langle x^2\rangle-2a\langle x\rangle
\quad\Rightarrow\quad \langle x^2\rangle=\frac{4a}{5}\langle x\rangle=\frac{8a^2}{15}.$$

Since $L=E_0/(aeF)$, restoring the length unit gives

$$\langle z\rangle=\frac{2E_0}{3eF}=1.466\ \text{nm},\qquad
\langle z^2\rangle=\frac{8E_0^2}{15e^2F^2}=2.579\ \text{nm}^2 .$$

**Shift.** The perturbation is the difference between the depletion potential and the ramp. For $z<W$ it is $-e^2Nz^2/(2\varepsilon)$. Beyond $W$ the true potential is flat and the parabola no longer applies, but the electron is hardly ever there: $W/L\approx34$, and $\mathrm{Ai}^2(x-a)$ falls as $\exp[-\tfrac43(x-a)^{3/2}]$, with an exponent of about $-240$ at $z=W$. The parabola may therefore be used throughout the average:

$$\Delta E=-\frac{e^2N}{2\varepsilon}\langle z^2\rangle
=-\frac{e^2N}{2\varepsilon}\,\frac{8E_0^2}{15e^2F^2}
=-\frac{4NE_0^2}{15\,\varepsilon F^2}.$$

Numerically,

$$\Delta E=-0.7733\ \frac{\text{meV}}{\text{nm}^2}\times2.579\ \text{nm}^2=-1.99\ \text{meV}.$$

The subband is lowered by about 2 meV, or 1.8% of $E_0$. The comparison holds the surface field fixed.

**Reading the result.** The curvature lowers the level because the field away from the surface is weaker than $F$. A straight well with field $F-\delta F$ would be lower by $e\langle z\rangle\,\delta F$, to first order in $\delta F$. Setting this equal to $|\Delta E|$ and using $\langle z^2\rangle=\tfrac65\langle z\rangle^2$,

$$\delta F=\frac{eN}{2\varepsilon}\frac{\langle z^2\rangle}{\langle z\rangle}
=\frac{eN}{\varepsilon}\,(0.6\,\langle z\rangle).$$

The electron thus responds, to this order, as if the whole well had the field found at depth $0.6\langle z\rangle$. The field drops by 4.53% between the surface and $\langle z\rangle$, so $\delta F/F=2.7\%$. As $E_0\propto F^{2/3}$, the level falls by two thirds of that, which is the 1.8% found above.

### 4. Is the calculation consistent?

**Order of perturbation.** Since $eN/\varepsilon=F/W$, the relative shift is

$$\frac{\Delta E}{E_0}=-\frac{4}{15}\frac{E_0}{eFW}.$$

The expansion is good when $E_0\ll eFW$; here the ratio is $0.110/1.62=0.07$. At fixed doping it varies as $F^{-4/3}$, so the expansion worsens at weak fields, where the electron spreads over more of the depletion layer.

Diagonalizing the Hamiltonian with the full depletion potential gives a shift of $-2.033$ meV. The first-order value misses 0.04 meV, about 2% of the shift. The sum over 14 excited states gives a second-order term of $-0.037$ meV, which accounts for most of the remainder. Halving $N$ at fixed $F$ reduces the remainder by a factor of 4.1, close to the factor 4 of a term in $N^2$. Its sign is also as required: the first-order energy is the expectation value of the full Hamiltonian in a trial state, so the true ground level cannot lie above it.

**Electron charge.** Let $\phi(z)$ be the electrostatic potential relative to the neutral bulk, and $\phi_s$ its surface value, the band bending. Holes partly compensate the acceptors near the inner edge of the layer, so

$$\phi''=\frac{eN}{\varepsilon}\left(1-e^{-e\phi/kT}\right).$$

Multiply by $2\phi'$ and integrate from the bulk, where $\phi$ and $\phi'$ vanish, to the surface, where $\phi'=-F$:

$$F^2=\frac{2eN}{\varepsilon}\left[\phi_s-\frac{kT}{e}\left(1-e^{-e\phi_s/kT}\right)\right].$$

The last exponential is negligible at the surface. Because $\varepsilon F^2/(2eN)=FW/2$,

$$\phi_s=\frac{FW}{2}+\frac{kT}{e}=0.808\ \text{V}+0.026\ \text{V}=0.834\ \text{V}.$$

Strong inversion is conventionally placed at $\phi_s=(2kT/e)\ln(N/n_i)$. With a rough intrinsic density $n_i=10^{10}$ cm$^{-3}$ this is 0.952 V, for which the depletion field is 0.535 MV/cm. The given field lies just below, in weak inversion.

To count the electrons, fill the subbands with Boltzmann factors. A valley with in-plane mass $m_\parallel$ has $m_\parallel/(\pi\hbar^2)$ states per unit area and energy, including spin, so each subband $i$ contributes

$$n_i^{\rm sub}=g_i\,\frac{m_{\parallel,i}\,kT}{\pi\hbar^2}\,e^{-(E_c-E_F+E_i)/kT},$$

where $g_i$ is the number of equivalent valleys and $E_c$ the surface band edge. With a gap of 1.12 eV and a valence-band density of states $N_v=3\times10^{19}$ cm$^{-3}$, both rough,

$$E_c-E_F=1.12\ \text{eV}-kT\ln\frac{N_v}{N}-0.834\ \text{eV}\approx0.20\ \text{eV}.$$

Summing the subbands of both valley groups gives about $3.5\times10^{7}$ electrons per cm$^2$, against $NW=3.2\times10^{12}$ acceptors per cm$^2$. What matters for the curvature is the local density. Spread over a depth of order $\langle z\rangle$, these electrons amount to about $2\times10^{14}$ cm$^{-3}$, some $10^{-4}$ of $N$, and they lower the level by only about $2\times10^{-4}$ meV. The curvature therefore comes from the acceptors, as assumed.

### 5. What the model leaves out

**Image charge.** An electron in silicon faces an oxide of lower permittivity (3.9, relative). Its image has the same sign and relative strength $(11.7-3.9)/(11.7+3.9)=0.5$, at distance $2z$. The energy carries a further factor $\tfrac12$, because the image is induced by the electron itself:

$$V_{\rm im}=\frac12\times0.5\times\frac{e^2}{4\pi\varepsilon\,(2z)}=\frac{1}{8}\,\frac{e^2}{4\pi\varepsilon z}.$$

With $e^2/(4\pi\varepsilon)=123$ meV nm and $\langle1/z\rangle=0.888$ nm$^{-1}$, the first-order shift is $+13.7$ meV for a thick oxide.

**Penetration into the oxide.** Take a barrier of 3.1 eV and an oxide mass $m_{\rm ox}=0.5\,m_0$, both rough. In the oxide $\psi\propto e^{\kappa z}$, with $\kappa=\sqrt{2m_{\rm ox}(3.1\ \text{eV}-E_0)}/\hbar$. Continuity of $\psi$ and of $\psi'/m$ gives $\psi(0)=\delta\,\psi'(0)$ on the silicon side, with $\delta=m_{\rm ox}/(m\kappa)=0.087$ nm. The wave function extrapolates to zero at $z=-\delta$, so the wall has in effect moved back by $\delta$ and the level falls by about $eF\delta=4.4$ meV. Solving the matching condition gives $-4.3$ meV.

**Discrete acceptors.** The mean spacing $N^{-1/3}$ is 10 nm, at which one acceptor has a Coulomb energy of 12.3 meV. The local variations about the averaged potential are larger, because many randomly placed acceptors add. Summing the squared Coulomb energies over a hemisphere of radius $W$ gives a root-mean-square variation of about $[2\pi NW]^{1/2}\,e^2/(4\pi\varepsilon)\approx55$ meV. For the actual slab, with the image in a thick oxide and the neutral bulk treated as a conductor, the value is about 60 meV. A metal gate behind 1 to 5 nm of oxide screens this to roughly 25 to 45 meV, and the lateral spread of the electron lowers it further.

**Valley splitting.** The interface couples the two valleys along $z$, which the effective-mass model treats as degenerate. The splitting depends on the atomic structure of the interface; a two-band chain model with an atomically abrupt wall gives about 7 meV at this field, so it can rival or exceed the curvature shift.

**Nonparabolicity.** With $E(1+\alpha E)$ in place of $E$ and a rough isotropic $\alpha\approx0.5$ eV$^{-1}$, the first-order shift is $-\alpha\langle(E_0-eFz)^2\rangle=-\alpha E_0^2\left(1-\tfrac43+\tfrac{8}{15}\right)=-\alpha E_0^2/5$. This is about $-1.2$ meV for the lowest level and $-3.5$ meV for the level with the transverse mass, comparable with the curvature shifts themselves.

**Temperature, tunnelling and breakdown.** The thermal energy is 25.9 meV. At fixed $E_c-E_F$, a lowering by 2 meV raises the population of this subband by 8%. The level lies $1.12-0.834+0.110=0.396$ eV above the bulk valence-band edge, so no bulk valence state is available at its energy for tunnelling. A carrier crossing the whole layer gains less than the gap energy, so this vertical field does not start an avalanche. Neither statement covers the lateral field near a drain.

**Beside a real transistor.** A doping near $10^{18}$ cm$^{-3}$ and a surface field of some tenths of a MV/cm are roughly typical of a scaled bulk transistor near threshold; thin-body devices with nearly undoped channels have much less acceptor curvature. Real devices break the hard-wall assumption. Moving the wave function back by $\delta$ changes $\langle z^2\rangle$ by about $-2\delta\langle z\rangle=-0.26$ nm$^2$, which reduces the curvature shift by some 10%, to about 1.8 meV. Image repulsion acts the other way by pushing the electron deeper, though a metal gate behind a thin oxide weakens it. The 2 meV is thus a fair estimate of the curvature contribution, but not the accuracy of the absolute level, which the omitted terms move by more.

## Variation 1: the other four valleys

*How does the curvature change the separation between the lowest levels of the two valley groups?*

The surface field, doping and permittivity are unchanged. Since $E_0^2\propto F^{4/3}m^{-2/3}$, the shift obeys

$$\Delta E\propto N\,F^{-2/3}\,m^{-2/3}.$$

The four remaining valleys have the transverse mass along $z$, so

$$\Delta E'=-1.994\ \text{meV}\times\left(\frac{0.916}{0.19}\right)^{2/3}=-5.69\ \text{meV}.$$

The lighter electron extends deeper and samples more of the weakened field. The straight-well separation is $186-110=76$ meV. The curvature reduces it by $5.7-2.0=3.7$ meV, to about 72 meV. The separation is thus more sensitive to curvature than the lowest level itself. These values hold for a hard wall. Since $\delta\propto1/m$, penetration into the oxide lowers the light-mass level by about 20 meV, against 4.3 meV for the heavy mass. With the barrier used above, the separation is about 60 meV without curvature and 57 meV with it, a reduction of 2.6 meV. The thick-oxide image term removes a further 5.6 meV at first order.

## Variation 2: twice the surface field

*What does the formula give at 1 MV/cm with the same doping, and when does it apply?*

The scaling law gives

$$\Delta E=-1.994\ \text{meV}\times2^{-2/3}=-1.26\ \text{meV}.$$

The stronger field holds the electron closer to the surface, where the parabola departs less from its tangent.

This number assumes that acceptors alone terminate the field. The depletion width would then double and $FW/2$ would quadruple, to 3.2 V, far above the 0.952 V of strong inversion. Such a state is deep depletion, which can exist for a while after a fast gate step, before electrons collect. The bending would also exceed the gap, so the arguments above against tunnelling and avalanche no longer hold.

In equilibrium an inversion layer forms instead and terminates much of the field. Its electrons are negative charge inside the well, so at fixed surface field they weaken the field with depth and lower the level further. The formula leaves out that contribution; a self-consistent value requires solving the Schrödinger and Poisson equations together. The result of question 3 therefore holds only while the electron charge is negligible and $E_0\ll eFW$. At this doping the self-consistent shift stays within about 5% of the formula from 0.3 to about 0.55 MV/cm, that is from depletion to the onset of strong inversion. It departs by about 12% at 0.15 and at 0.56 MV/cm, and by over 40% at 0.59 MV/cm. The values used in question 3 are collected in the numerical output below.

## Values computed for the example and the checks

```
Surface field F: 0.5 MV/cm
Acceptor density N: 1e+18 cm^-3
Temperature: 300 K
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Longitudinal mass: 0.916 m0
Transverse mass: 0.19 m0
hbar^2/(2 m0): 0.0381 eV nm^2
Minus first Airy zero a: 2.33811
Airy length L: 0.9405 nm
Straight-well level E0: 109.95 meV
Second level of same ladder: 192.23 meV
Lowest level with transverse mass: 185.74 meV
Mean distance <z>: 1.466 nm
Mean square <z^2>: 2.579 nm^2
Depletion width W: 32.33 nm
Coefficient eN/(2 eps): 0.7733 mV/nm^2
Field drop at <z>, fraction of F: 4.53 %
First-order shift: -1.994 meV
First-order shift / E0: -1.81 %
Second-order shift, 14 excited states: -0.0374 meV
Full numerical shift: -2.033 meV
Remainder ratio, N to N/2: 4.1
First-order shift, transverse mass: -5.691 meV
First-order shift at twice the field: -1.256 meV
Assumed band gap: 1.12 eV
Assumed valence-band density of states: 3e+19 cm^-3
Assumed intrinsic density: 1e+10 cm^-3
Band bending: 0.834 V
Band bending at strong inversion: 0.952 V
Depletion field at strong inversion: 0.535 MV/cm
Electron sheet density: 3.5e+07 cm^-2
Acceptor sheet density N W: 3.23e+12 cm^-2
Mean inverse distance <1/z>: 0.888 nm^-1
Image shift, thick oxide: 13.7 meV
Assumed oxide barrier: 3.1 eV
Assumed oxide mass: 0.5 m0
Penetration length delta: 0.0871 nm
Oxide penetration shift: -4.33 meV
Mean acceptor spacing: 10 nm
Coulomb energy at that spacing: 12.3 meV
Thermal energy kT: 25.9 meV
Population gain from first-order shift: 8 %
Level above bulk valence edge: 0.396 eV
```
